**Numerical test of the sharp Hartree-energy bound**

The program tests $E_H[\rho]\le C_H\|\rho\|_{6/5}^2$ with $C_H=2^{7/3}/(3\pi^{1/3})\approx1.1470$, where $E_H$ is the Hartree energy of a density $\rho\ge0$ and $\|\rho\|_{6/5}=(\int\rho^{6/5})^{5/6}$, in Hartree atomic units. Radial quadrature asserts that $(1+r^2)^{-5/2}$ attains the bound, and that six other exponents between 1.75 and 4 fall below it. The Sobolev constant $S=3(\pi/2)^{4/3}$ is asserted both from the transport bound and from the quotient of $(1+r^2)^{-1/2}$. A triangular transport map is built numerically for a nonspherical function in three dimensions, and its Jacobian identity, integration by parts and inequalities are asserted. For the hydrogen 1s density the program asserts $E_H=5/16$ hartree and the factorization of the shortfall; the output shows a ratio of 0.9929 to the bound. Restricted Hartree-Fock densities in the cc-pVTZ basis are asserted to obey the bound, with printed ratios of 0.9945 for He, 0.9455 for Ne and 0.8038 for N₂ at a bond length of 2.1 bohr.

## Numerical check

```python
# Result under test: for a density rho >= 0 in three dimensions,
#   E_H = (1/2) double integral rho(x) rho(y)/|x-y|  <=  C_H * norm(rho)^2,
#   norm(rho) = (integral rho^(6/5))^(5/6),  C_H = 2^(7/3)/(3 pi^(1/3)),
# with equality for f(r) = (1+r^2)^(-5/2).  Hartree atomic units.
# S = 3 (pi/2)^(4/3) is the sharp constant in
#   integral |grad u|^2 >= S (integral u^6)^(1/3), and C_H = 2 pi / S.
import numpy as np
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from pyscf import gto, scf, dft

pi = np.pi
C_H = 2 ** (7 / 3) / (3 * pi ** (1 / 3))
S = 3 * (pi / 2) ** (4 / 3)

# ---------- radial quadrature on a logarithmic grid ----------
log_r = np.linspace(-12.0, 20.0, 6401)
r = np.exp(log_r)


def running(values):
    """Integral of values dr from the origin up to each grid point."""
    return CubicSpline(log_r, values * r).antiderivative()(log_r)


def space_integral(values):
    return running(4 * pi * r ** 2 * values)[-1]


def potential(rho):
    """Coulomb potential and enclosed charge of a spherical density."""
    charge = running(4 * pi * r ** 2 * rho)
    shells = running(4 * pi * r * rho)
    return charge / r + shells[-1] - shells, charge


def hartree(rho):
    return 0.5 * space_integral(rho * potential(rho)[0])


def norm_squared(rho):
    return space_integral(rho ** 1.2) ** (5 / 3)


def close(a, b, tol=1e-6):
    return abs(a - b) <= tol * max(abs(a), abs(b))


# ---------- the optimizer ----------
f = (1 + r ** 2) ** -2.5
phi_f, charge_f = potential(f)
assert np.max(np.abs(phi_f - 4 * pi / 3 / np.sqrt(1 + r ** 2))) < 1e-6
assert np.max(np.abs(charge_f
                     - 4 * pi / 3 * (1 + r ** -2.0) ** -1.5)) < 1e-6
D_f = 2 * hartree(f)
power_f = space_integral(f ** 1.2)
ratio_f = hartree(f) / norm_squared(f)
assert close(D_f, pi ** 3 / 3)
assert close(power_f, pi ** 2 / 4)
assert close(ratio_f, C_H)
print(f"sharp constant C_H, closed form: {C_H:.6f} (dimensionless)")
print(f"E_H/norm^2 of f, quadrature: {ratio_f:.6f} (dimensionless)")
print(f"constant for D = 2 E_H: {2 * C_H:.6f} (dimensionless)")
print(f"D[f]: {D_f:.6f} hartree")
print(f"integral of f^(6/5): {power_f:.6f} (a.u.)")
print(f"norm(f)^2: {norm_squared(f):.6f} (a.u.)")

# ---------- Sobolev constant from the transport bound ----------
mass = space_integral((1 + r ** 2) ** -3.0)
flat = space_integral((1 + r ** 2) ** -2.0)
moment = space_integral(r ** 2 * (1 + r ** 2) ** -3.0)
assert close(flat, pi ** 2) and close(moment, 3 * pi ** 2 / 4)
target_power = flat / mass ** (2 / 3)
target_moment = moment / mass
S_transport = (0.75 * target_power) ** 2 / target_moment
gradient_v = space_integral(r ** 2 * (1 + r ** 2) ** -3.0)
S_attained = gradient_v / mass ** (1 / 3)
assert close(S_transport, S) and close(S_attained, S)
print(f"integral of (1+r^2)^(-2): {flat:.6f} (a.u.)")
print(f"integral of r^2 (1+r^2)^(-3): {moment:.6f} (a.u.)")
print(f"Sobolev constant S, transport bound: {S_transport:.6f} (dimensionless)")
print(f"Sobolev quotient of (1+r^2)^(-1/2): {S_attained:.6f} (dimensionless)")

# ---------- transport chain for a nonspherical function ----------
# Source F = u^6; target G = product of (pi/4) cos(pi y/2) on the cube |y|<1.
x = np.linspace(-4.2, 4.2, 71)
h = x[1] - x[0]
X = np.meshgrid(x, x, x, indexing="ij")
u = np.zeros_like(X[0])
grad_u = [np.zeros_like(u) for _ in range(3)]
for weight, center in ((1.0, (0.5, 0.2, -0.3)), (0.7, (-0.5, -0.4, 0.4))):
    shift = [X[k] - center[k] for k in range(3)]
    bump = weight * np.exp(-0.25 * sum(d ** 2 for d in shift))
    u += bump
    for k in range(3):
        grad_u[k] -= 0.5 * shift[k] * bump
scale = (np.sum(u ** 6) * h ** 3) ** (1 / 6)
u /= scale
grad_u = [g / scale for g in grad_u]
F = u ** 6
F12 = F.sum(axis=2) * h
F1 = F12.sum(axis=1) * h


def component(density):
    """Monotone map of the last coordinate, and its numerical slope."""
    cdf = CubicSpline(x, density, axis=-1).antiderivative()(x)
    cdf = cdf / cdf[..., -1:]
    image = 2 / pi * np.arcsin(np.clip(2 * cdf - 1, -1, 1))
    slope = CubicSpline(x, image, axis=-1)(x, 1)
    return image, np.maximum(slope, 0)


T1, s1 = component(F1)
T2, s2 = component(F12)
T3, s3 = component(F)
T = [T1[:, None, None], T2[:, :, None], T3]
s = [s1[:, None, None], s2[:, :, None], s3]
J = s[0] * s[1] * s[2]
G_at_T = 1.0
for image in T:
    G_at_T = G_at_T * (pi / 4) * np.cos(pi * image / 2)
assert np.max(np.abs(G_at_T * J - F)) < 2e-3 * F.max()


def g(y):
    return pi / 4 * np.cos(pi * y / 2)


power_G = quad(lambda y: g(y) ** (2 / 3), -1, 1)[0] ** 3
moment_G = 3 * quad(lambda y: y ** 2 * g(y), -1, 1)[0]
geometric = np.sum(u ** 4 * np.cbrt(J)) * h ** 3
arithmetic = np.sum(u ** 4 * (s[0] + s[1] + s[2])) * h ** 3 / 3
by_parts = -4 / 3 * h ** 3 * sum(
    np.sum(u ** 3 * grad_u[k] * T[k]) for k in range(3))
moment_T = h ** 3 * np.sum(F * (T[0] ** 2 + T[1] ** 2 + T[2] ** 2))
gradient_u = h ** 3 * sum(np.sum(d ** 2) for d in grad_u)
# The box cuts the slow tail of grad u, so its full integral is done exactly
# from Gaussian overlaps: integral grad a . grad b for equal exponents 1/4.
c = np.array([[0.5, 0.2, -0.3], [-0.5, -0.4, 0.4]])
w = np.array([1.0, 0.7]) / scale
gradient_full = 0.0
for i in range(2):
    for j in range(2):
        d2 = np.sum((c[i] - c[j]) ** 2)
        overlap = (2 * pi) ** 1.5 * np.exp(-d2 / 8)
        gradient_full += w[i] * w[j] * overlap * (0.75 - d2 / 16)
assert close(gradient_u, gradient_full, 2e-2)  # box truncation only
upper = 4 / 3 * np.sqrt(gradient_full * moment_G)
assert close(power_G, geometric, 2e-3)
assert close(arithmetic, by_parts, 2e-3)
assert close(moment_T, moment_G, 2e-3)
assert geometric < arithmetic and by_parts < upper
assert gradient_full > S
print(f"transport test, integral of G^(2/3): {power_G:.4f} (a.u.)")
print(f"transport test, geometric-mean integral: {geometric:.4f} (a.u.)")
print(f"transport test, arithmetic-mean integral: {arithmetic:.4f} (a.u.)")
print(f"transport test, after integration by parts: {by_parts:.4f} (a.u.)")
print(f"transport test, Cauchy-Schwarz bound: {upper:.4f} (a.u.)")

# ---------- trial family on both sides of the optimizer ----------
for exponent in (1.75, 2.0, 2.25, 2.5, 2.75, 3.0, 4.0):
    trial = (1 + r ** 2) ** -exponent
    fraction = hartree(trial) / (C_H * norm_squared(trial))
    if exponent == 2.5:
        assert close(fraction, 1.0)
    else:
        assert fraction < 1 - 1e-5
    print(f"E_H/bound for (1+r^2)^(-{exponent:.2f}): {fraction:.5f}")

# ---------- normalized optimizer with N electrons and length a ----------
N, a = 2.0, 1.5
plummer = 3 * N / (4 * pi) * a ** 2 * (a ** 2 + r ** 2) ** -2.5
E_plummer = hartree(plummer)
assert close(space_integral(plummer), N)
assert close(E_plummer, 3 * pi * N ** 2 / (32 * a))
assert close(E_plummer, C_H * norm_squared(plummer))
print(f"normalized optimizer: N = {N:.0f} electrons, a = {a:.1f} bohr")
print(f"normalized optimizer, E_H: {E_plummer:.6f} hartree")

# ---------- hydrogen 1s density ----------
rho = np.exp(-2 * r) / pi
phi, charge = potential(rho)
E_1s = hartree(rho)
power_1s = space_integral(rho ** 1.2)
norm2_1s = norm_squared(rho)
field = space_integral((charge / r ** 2) ** 2)
phi_norm = space_integral(phi ** 6) ** (1 / 6)
holder = 2 * E_1s / (np.sqrt(norm2_1s) * phi_norm)
sobolev = np.sqrt(S / field) * phi_norm
fraction_1s = E_1s / (C_H * norm2_1s)
assert close(E_1s, 5 / 16)
assert close(power_1s, 8 * pi ** -0.2 / 2.4 ** 3)
assert close(field, 4 * pi * 2 * E_1s)
assert holder < 1 and sobolev < 1
assert close(fraction_1s, (holder * sobolev) ** 2)
print(f"H 1s, E_H: {E_1s:.6f} hartree")
print(f"H 1s, integral of rho^(6/5): {power_1s:.6f} (a.u.)")
print(f"H 1s, norm^2: {norm2_1s:.6f} (a.u.)")
print(f"H 1s, bound: {C_H * norm2_1s:.6f} hartree")
print(f"H 1s, E_H/bound: {fraction_1s:.5f}")
print(f"H 1s, Hoelder factor: {holder:.5f}")
print(f"H 1s, Sobolev factor: {sobolev:.5f}")

# ---------- Hartree-Fock densities ----------
bond = 2.1
print(f"N2 bond length (chosen): {bond:.1f} bohr")
systems = (("He", "He 0 0 0"), ("Ne", "Ne 0 0 0"),
           ("N2", f"N 0 0 0; N 0 0 {bond}"))
for name, geometry in systems:
    mol = gto.M(atom=geometry, unit="Bohr", basis="cc-pvtz", verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()
    E_hf = 0.5 * np.einsum("ij,ji->", dm, mf.get_j(mol, dm))
    grid = dft.gen_grid.Grids(mol)
    grid.level = 4
    grid.build()
    ao = dft.numint.eval_ao(mol, grid.coords)
    density = np.maximum(dft.numint.eval_rho(mol, ao, dm), 0)
    assert close(np.dot(grid.weights, density), mol.nelectron, 1e-4)
    norm2 = np.dot(grid.weights, density ** 1.2) ** (5 / 3)
    bound = C_H * norm2
    assert E_hf < bound
    print(f"{name} RHF/cc-pVTZ, E_H: {E_hf:.4f} hartree")
    print(f"{name} RHF/cc-pVTZ, norm^2: {norm2:.3f} (a.u.)")
    print(f"{name} RHF/cc-pVTZ, bound: {bound:.3f} hartree")
    print(f"{name} RHF/cc-pVTZ, E_H/bound: {E_hf / bound:.4f}")

print("verified")
```

It prints:

```
sharp constant C_H, closed form: 1.147005 (dimensionless)
E_H/norm^2 of f, quadrature: 1.147005 (dimensionless)
constant for D = 2 E_H: 2.294011 (dimensionless)
D[f]: 10.335426 hartree
integral of f^(6/5): 2.467401 (a.u.)
norm(f)^2: 4.505396 (a.u.)
integral of (1+r^2)^(-2): 9.869604 (a.u.)
integral of r^2 (1+r^2)^(-3): 7.402203 (a.u.)
Sobolev constant S, transport bound: 5.477904 (dimensionless)
Sobolev quotient of (1+r^2)^(-1/2): 5.477904 (dimensionless)
transport test, integral of G^(2/3): 1.7900 (a.u.)
transport test, geometric-mean integral: 1.7900 (a.u.)
transport test, arithmetic-mean integral: 1.8625 (a.u.)
transport test, after integration by parts: 1.8625 (a.u.)
transport test, Cauchy-Schwarz bound: 2.8833 (a.u.)
E_H/bound for (1+r^2)^(-1.75): 0.97141
E_H/bound for (1+r^2)^(-2.00): 0.99289
E_H/bound for (1+r^2)^(-2.25): 0.99887
E_H/bound for (1+r^2)^(-2.50): 1.00000
E_H/bound for (1+r^2)^(-2.75): 0.99943
E_H/bound for (1+r^2)^(-3.00): 0.99824
E_H/bound for (1+r^2)^(-4.00): 0.99301
normalized optimizer: N = 2 electrons, a = 1.5 bohr
normalized optimizer, E_H: 0.785398 hartree
H 1s, E_H: 0.312500 hartree
H 1s, integral of rho^(6/5): 0.460284 (a.u.)
H 1s, norm^2: 0.274396 (a.u.)
H 1s, bound: 0.314733 hartree
H 1s, E_H/bound: 0.99290
H 1s, Hoelder factor: 0.99708
H 1s, Sobolev factor: 0.99937
N2 bond length (chosen): 2.1 bohr
He RHF/cc-pVTZ, E_H: 2.0518 hartree
He RHF/cc-pVTZ, norm^2: 1.799 (a.u.)
He RHF/cc-pVTZ, bound: 2.063 hartree
He RHF/cc-pVTZ, E_H/bound: 0.9945
Ne RHF/cc-pVTZ, E_H: 66.1805 hartree
Ne RHF/cc-pVTZ, norm^2: 61.023 (a.u.)
Ne RHF/cc-pVTZ, bound: 69.994 hartree
Ne RHF/cc-pVTZ, E_H/bound: 0.9455
N2 RHF/cc-pVTZ, E_H: 74.4907 hartree
N2 RHF/cc-pVTZ, norm^2: 80.793 (a.u.)
N2 RHF/cc-pVTZ, bound: 92.670 hartree
N2 RHF/cc-pVTZ, E_H/bound: 0.8038
verified
```
